# Hartree–Fock, MP2 and GGA interactions in a model Au+ dimer: a numerical check

```python
# d10...d10 model dimer: two Au+ ions (def2 ECP, def2-SVP + f 0.20), monopole 1/R removed.
# Under test (hartree atomic units):
#  * with only V = lam*z*z' between monomers, E2 = -lam^2 C6/6, C6 = (3/pi) int alpha(iw)^2 dw;
#    HF gives zero for lam*alpha<1; MP2 gives C6 of the uncoupled HF response;
#  * Coulomb kernel lowers, exchange kernel raises C6; MP2 > CCSD(T) for Au+, reverse for Li+;
#  * 5d spin-orbit splitting zeta*l.s changes the uncoupled C6 at second order only;
#  * frozen-monomer (Heitler-London, HL) HF energy is repulsive, ~A exp(-bR);
#  * dlnDe/dlnC6 = |Edisp(Re)|/De;  semilocal overlap exchange depends on F(s), has no R^-6.
# P=A+B, Q=A-B singlet response matrices; s reduced gradient; kappa, MU PBE-form parameters.
import numpy as np
from scipy import constants, optimize, special
from scipy.linalg import block_diag
from pyscf import gto, scf, cc, ao2mo, dft
from pyscf.dft import libxc, numint

KJ = constants.physical_constants['Hartree energy'][0]*constants.N_A/1e3
ANG = constants.physical_constants['Bohr radius'][0]*1e10

def run_atom(sym, basis, ecp):
    mol = gto.M(atom=[[sym, (0, 0, 0)]], basis={sym: basis}, ecp=ecp, charge=1, verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
    assert mf.converged
    return mol, mf

def model_mf(h, eri, nel):
    mol = gto.M(verbose=0); mol.nelectron = nel; mol.incore_anyway = True
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; n = len(h)
    mf.get_hcore = lambda *a: h
    mf.get_ovlp = lambda *a: np.eye(n)
    mf._eri = ao2mo.restore(8, eri, n)
    return mf

def make_cc(mf, coeff, nocc, eps, tol, tolt):
    mf.mo_coeff = coeff; mf.mo_energy = eps; mf.converged = True
    mf.mo_occ = np.array([2.]*nocc+[0.]*(len(eps)-nocc))
    c = cc.CCSD(mf); c.incore_complete = True; c.conv_tol = tol; c.conv_tol_normt = tolt
    return c, c.ao2mo()

def dispersion(mol, mf, ncore, n_s_virt):
    C, S, nocc = mf.mo_coeff, mol.intor('int1e_ovlp'), mol.nelectron//2
    lao = np.repeat([mol.bas_angular(i) for i in range(mol.nbas)], np.diff(mol.ao_loc_nr()))
    pop = C*(S@C)
    lmo = np.argmax([pop[lao == l].sum(0) for l in range(lao.max()+1)], axis=0)
    vir = list(range(nocc, len(lmo))); svir = [a for a in vir if lmo[a] == 0][n_s_virt:]
    act = list(range(ncore, nocc))+[a for a in vir if a not in svir]
    no, n = nocc-ncore, len(act); nv = n-no
    Ca, eps, l = C[:, act], mf.mo_energy[act], lmo[act]
    eri4 = ao2mo.kernel(mol.intor('int2e', aosym='s8'), Ca); g = ao2mo.restore(1, eri4, n)
    z = Ca.T@mol.intor('int1e_r')[2]@Ca
    h = np.diag(eps)-2*np.einsum('pqii->pq', g[:, :, :no, :no])+np.einsum('piiq->pq', g[:, :no, :no, :])
    e0 = np.sum(np.diag(h)[:no]+eps[:no]); dm0 = np.diag([2.]*no+[0.]*nv)
    odd = ((l[:no, None]+l[None, no:]) % 2 == 1).ravel(); sel = np.ix_(odd, odd); m = no*nv
    D = np.diag((eps[None, no:]-eps[:no, None]).ravel())[sel]; zv = z[:no, no:].ravel()[odd]
    Kc = g[:no, no:, :no, no:].reshape(m, m)[sel]
    J = g[:no, :no, no:, no:].transpose(0, 2, 1, 3).reshape(m, m)[sel]
    Kx = g[:no, no:, :no, no:].transpose(0, 3, 2, 1).reshape(m, m)[sel]
    kern = {'uncoupled': (D, D), 'Coulomb': (D+4*Kc, D), 'exchange': (D-J-Kx, D-J+Kx),
            'TDHF': (D+4*Kc-J-Kx, D-J+Kx)}
    t, wt = np.polynomial.legendre.leggauss(48)
    w0 = np.sqrt((zv@D@zv)/(zv@np.linalg.solve(D, zv)))
    om, wom = w0*(1+t)/(1-t), wt*2*w0/(1-t)**2
    r = {'no': no, 'nv': nv, 'eps': eps, 'z': z, 'g': g, 'h': h, 'Ca': Ca, 'l': l}; curve = {}
    for k, (P, Q) in kern.items():
        Qi = np.linalg.inv(Q)
        curve[k] = np.array([4*zv@np.linalg.solve(P+w*w*Qi, zv) for w in om])
        q, U = np.linalg.eigh(Q); assert q.min() > 0
        Qh = (U*np.sqrt(q))@U.T
        O2, V = np.linalg.eigh(Qh@P@Qh); assert O2.min() > 0
        O, f = np.sqrt(O2), 4*(V.T@Qh@zv)**2
        london = 1.5*np.sum(np.outer(f/O, f/O)/(O[:, None]+O[None, :]))
        assert abs(3/np.pi*wom@curve[k]**2/london-1) < 1e-5
        r[k] = (np.sum(f/O2), london)
    assert np.all(curve['Coulomb'] < curve['uncoupled'])
    assert r['Coulomb'][1] < r['uncoupled'][1] < r['exchange'][1]
    alpha = r['TDHF'][0]
    F = 2e-3; ff = model_mf(h+F*z, eri4, 2*no); ff.kernel(dm0)
    r['alpha_ff'] = -2*(ff.e_tot-e0)/F**2
    assert abs(r['alpha_ff']/alpha-1) < 1e-3
    P = kern['TDHF'][0]
    def lowest(x):
        X = 4*x/alpha*np.outer(zv, zv)
        return np.linalg.eigvalsh(np.block([[P, X], [X, P]]))[0]
    assert lowest(0.99) > 0 > lowest(1.01)
    lam = 0.06/alpha; r['lam'] = lam
    p, q = np.tril_indices(n); iA = p*(p+1)//2+q; iB = (p+n)*(p+n+1)//2+q+n
    e2 = np.zeros((n*(2*n+1), n*(2*n+1))); zz = lam*np.outer(z[p, q], z[p, q])
    e2[np.ix_(iA, iA)] = eri4; e2[np.ix_(iB, iB)] = eri4
    e2[np.ix_(iA, iB)] = zz; e2[np.ix_(iB, iA)] = zz
    dms = []
    for sgn in (1, -1):
        pol = model_mf(h+sgn*0.02*z, eri4, 2*no); pol.kernel(dm0); dms.append(pol.make_rdm1())
    dim = model_mf(block_diag(h, h), e2, 4*no); dim.kernel(block_diag(*dms))
    r['HFint'] = dim.e_tot-2*e0
    assert dim.converged and abs(r['HFint']) < 1e-8
    c1, er1 = make_cc(model_mf(h, eri4, 2*no), np.eye(n), no, eps, 1e-10, 1e-7)
    mp1 = c1.init_amps(er1)[0]; c1.kernel(eris=er1); T1 = c1.ccsd_t(eris=er1)
    order = np.r_[0:no, n:n+no, no:n, n+no:2*n]
    c2, er2 = make_cc(dim, np.eye(2*n)[:, order], 2*no, np.r_[eps, eps][order], 2e-8, 1e-5)
    mp2, t1, t2 = c2.init_amps(er2)
    t1[:no, :nv] = c1.t1; t1[no:, nv:] = c1.t1
    t2[:no, :no, :nv, :nv] = c1.t2; t2[no:, no:, nv:, nv:] = c1.t2
    c2.kernel(t1, t2, eris=er2); T2 = c2.ccsd_t(eris=er2)
    assert c1.converged and c2.converged
    r['MP2'] = -6*(mp2-2*mp1)/lam**2; r['CCSD'] = -6*(c2.e_corr-2*c1.e_corr)/lam**2
    r['CCSD(T)'] = r['CCSD']-6*(T2-2*T1)/lam**2; r['Ecc'] = e0+c1.e_corr
    assert abs(r['MP2']/r['uncoupled'][1]-1) < 1e-6
    return r

def report(name, r):
    print(f"{name}: active occ {r['no']}, virt {r['nv']}, HOMO {r['eps'][r['no']-1]:.4f} Eh, lambda {r['lam']:.5f} au")
    for k in ('uncoupled', 'Coulomb', 'exchange', 'TDHF'):
        print(f"{name} {k} kernel: alpha(0) {r[k][0]:.4g} au, C6 {r[k][1]:.4g} au")
    print(f"{name} finite-field alpha {r['alpha_ff']:.4g} au; HF interaction {r['HFint']:.1e} Eh")
    print(f"{name} C6 (au): MP2 {r['MP2']:.4g}, CCSD {r['CCSD']:.4g}, CCSD(T) {r['CCSD(T)']:.4g}")
    print(f"{name} C6 ratio MP2/CCSD(T) {r['MP2']/r['CCSD(T)']:.3f}")

ecp = {'Au': 'def2-svp'}; bas = gto.basis.load('def2-svp', 'Au')+[[3, [0.20, 1.0]]]
mol, mf = run_atom('Au', bas, ecp); au = dispersion(mol, mf, 4, 2); report('Au+', au)
assert np.all(au['l'][:5] == 2) and np.ptp(au['eps'][:5]) < 1e-6
assert au['TDHF'][1] < au['MP2'] and au['CCSD(T)'] < au['MP2']
lib = [[0, [0.3*3**k, 1.]] for k in range(6)]+[[1, [0.5*3**k, 1.]] for k in range(4)]
li = dispersion(*run_atom('Li', lib, {}), 0, 9); report('Li+', li)
n = len(li['h']); I = np.eye(n)
E, V = np.linalg.eigh(np.kron(li['h'], I)+np.kron(I, li['h'])+li['g'].transpose(0, 2, 1, 3).reshape(n*n, n*n))
d2 = (V[:, 1:].T@(np.kron(li['z'], I)+np.kron(I, li['z']))@V[:, 0])**2; wn = E[1:]-E[0]
c6fci = 6*np.sum(np.outer(d2, d2)/(wn[:, None]+wn[None, :]))
print(f"Li+ C6 from FCI sum over states {c6fci:.4g} au")
assert abs(E[0]-li['Ecc']) < 1e-7 and abs(li['CCSD(T)']/c6fci-1) < 0.02
assert li['MP2'] < li['TDHF'][1] and li['MP2'] < c6fci

# spin-orbit splitting of the occupied 5d shell in the uncoupled C6
Cd = au['Ca'][:, :5]; L = [-1j*Cd.T@x@Cd for x in mol.intor('int1e_cg_irxp')]
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
LS = sum(np.kron(a, b)/2 for a, b in zip(L, sig))
if np.linalg.eigvalsh(LS)[0] > -1.25: LS = -LS   # sign convention of the integral
ls, U = np.linalg.eigh(LS); assert np.allclose(ls, [-1.5]*4+[1.]*6, atol=1e-6)
ds = (abs(np.einsum('isj,ia->jas', U.reshape(5, 2, 10), au['z'][:5, 5:]))**2).sum(2).ravel()
def c6so(zeta):
    gap = (au['eps'][None, 5:]-au['eps'][0]-zeta*ls[:, None]).ravel()
    return 6*np.sum(np.outer(ds, ds)/(gap[:, None]+gap[None, :]))
assert abs(c6so(0)/au['MP2']-1) < 1e-5
so1, so2 = c6so(0.02)/c6so(0)-1, c6so(0.01)/c6so(0)-1
assert 3.6 < so1/so2 < 4.4
print(f"spin-orbit rel. change of C6: zeta 0.02 Eh {so1:.2e}, zeta 0.01 Eh {so2:.2e}")

# overlap region: frozen monomers; occupied orbitals of the spherical ion contain no f
spd = [b for b in bas if b[0] < 3]; m1, f1 = run_atom('Au', spd, ecp)
assert abs(f1.e_tot-mf.e_tot) < 1e-7
Co = f1.mo_coeff[:, :9]; d1 = f1.make_rdm1(); ex1 = -0.25*np.sum(d1*f1.get_k(m1, d1))
CX, MU = 0.75*(3/np.pi)**(1/3), 0.2195149727645171
def dens(ao, C):
    psi = [a@C for a in ao]
    return np.array([2*(psi[0]**2).sum(1)]+[4*(psi[0]*psi[k]).sum(1) for k in (1, 2, 3)])
def edens(name, rho):
    return rho[0]*libxc.eval_xc(name, rho[0] if 'LDA' in name else rho, spin=0)[0]
def red_grad(rho):
    return np.sqrt((rho[1:]**2).sum(0))/(2*(3*np.pi**2)**(1/3)*np.maximum(rho[0], 1e-14)**(4/3))
Fk = lambda s, k: 1+k-k/(1+MU*s*s/k)
XC = {'LDA': ('LDA_X,', ',LDA_C_PW'), 'PBE': ('GGA_X_PBE,', ',GGA_C_PBE'),
      'revPBE': ('GGA_X_PBE_R,', ',GGA_C_PBE'), 'BLYP': ('GGA_X_B88,', ',GGA_C_LYP')}
C6 = au['CCSD(T)']; hl = {}
for R in (5.5, 6.25, 7.0, 14.0):
    m2 = gto.M(atom=[['Au', (0, 0, -R/2)], ['Au', (0, 0, R/2)]], unit='Bohr', basis={'Au': spd},
               ecp=ecp, charge=2, verbose=0)
    C0 = block_diag(Co, Co); sv, su = np.linalg.eigh(C0.T@m2.intor('int1e_ovlp')@C0)
    CH = C0@(su/np.sqrt(sv))@su.T
    gr = dft.gen_grid.Grids(m2); gr.level = 3; gr.build()
    ao = numint.eval_ao(m2, gr.coords, deriv=1)
    rH, rA, rB = dens(ao, CH), dens(ao, C0[:, :9]), dens(ao, C0[:, 9:])
    assert abs(gr.weights@rH[0]-36) < 5e-3
    delta = lambda fn: gr.weights@(fn(rH)-fn(rA)-fn(rB))
    dx = {k: delta(lambda r: edens(v[0], r)) for k, v in XC.items()}
    dc = {k: delta(lambda r: edens(v[1], r)) for k, v in XC.items()}
    print(f"R {R} bohr ({R*ANG:.2f} A): -C6/R^6 [CCSD(T)] {-1e3*C6/R**6:.4f} mEh")
    if R > 10:
        print("  dExc (mEh): "+", ".join(f"{k} {1e3*(dx[k]+dc[k]):.1e}" for k in XC))
        assert all(abs(dx[k]+dc[k]) < 0.15*C6/R**6 for k in XC)
        continue
    f2 = scf.RHF(m2); h2 = f2.get_hcore(); DH, D0 = 2*CH@CH.T, 2*C0@C0.T
    vj, vk = f2.get_jk(m2, np.array([DH, D0])); base = m2.energy_nuc()-2*f1.e_tot-1/R
    exH = -0.25*np.sum(DH*vk[0]); hl[R] = np.sum(DH*(h2+vj[0]/2))+exH+base
    pen = np.sum(D0*(h2+vj[1]/2))+2*ex1+base; dxHF = exH-2*ex1
    assert hl[R] > 0 and hl[R]-pen > 0
    print(f"  penetration {1e3*pen:.3f}, Pauli {1e3*(hl[R]-pen):.3f}, HF total {1e3*hl[R]:.3f} mEh")
    print(f"  dEx HF {1e3*dxHF:.3f} mEh; dEx-dEx(HF): "+", ".join(f"{k} {1e3*(dx[k]-dxHF):.3f}" for k in XC))
    print("  total (mEh): "+", ".join(f"{k} {1e3*(hl[R]-dxHF+dx[k]+dc[k]):.3f}" for k in XC))
    scan = [delta(lambda r: -CX*r[0]**(4/3)*Fk(red_grad(r), k)) for k in (0.5, 0.804, 1.0, 1.245)]
    assert abs(scan[1]-dx['PBE']) < 1e-7 and abs(scan[3]-dx['revPBE']) < 1e-7
    assert np.all(np.diff(scan) > 0) and dx['LDA'] < dx['PBE'] < dx['BLYP']
    am = numint.eval_ao(m2, np.zeros((1, 3)), deriv=1)
    a, b = dens(am, C0[:, :9]), dens(am, C0[:, 9:]); s0 = red_grad(a)[0]
    loc = (edens('GGA_X_PBE,', a+b)-edens('GGA_X_PBE,', a)-edens('GGA_X_PBE,', b))[0]
    assert abs(loc/(-CX*a[0, 0]**(4/3)*(2**(4/3)-2*Fk(s0, 0.804)))-1) < 1e-5
    Fb = (edens('GGA_X_B88,', a)/edens('LDA_X,', a))[0]
    print(f"  midpoint rho0 {a[0,0]:.2e} au, s0 {s0:.2f}, F PBE {Fk(s0,.804):.3f} revPBE {Fk(s0,1.245):.3f} B88 {Fb:.3f}")
    if R == 6.25:
        print("  dEx (mEh) for kappa 0.5, 0.804, 1.0, 1.245: "+", ".join(f"{1e3*x:.3f}" for x in scan))
        spread = (dx['BLYP']-dx['PBE'])/(C6/R**6); assert spread > 0.3
        print(f"  (dEx B88 - dEx PBE)/(C6/R^6) {spread:.2f}")
    if R == 7.0: assert dx['LDA'] < dxHF < dx['BLYP']
print(f"midpoint threshold F = 2^(1/3) = {2**(1/3):.3f}")

bb = np.log(hl[5.5]/hl[7.0])/1.5; AA = hl[5.5]*np.exp(bb*5.5); mid = AA*np.exp(-bb*6.25)/hl[6.25]
assert abs(mid-1) < 0.2    # polynomial prefactors curve ln E slightly
print(f"fit A {AA:.4g} Eh, b {bb:.4f} 1/bohr; fit/computed at 6.25 bohr {mid:.3f}")
disp = lambda R, c: special.gammainc(7, bb*R)*c/R**6
def well(c):
    En = lambda R: AA*np.exp(-bb*R)-disp(R, c)
    Rg = np.linspace(3.5, 14, 400); i = np.argmin(En(Rg)); assert 0 < i < 399
    o = optimize.minimize_scalar(En, bounds=(Rg[i-1], Rg[i+1]), method='bounded', options={'xatol': 1e-9})
    return o.x, -o.fun
for k in ('MP2', 'CCSD(T)'):
    Re, De = well(au[k]); amp = disp(Re, au[k])/De
    fd = np.log(well(au[k]*1.001)[1]/well(au[k]/1.001)[1])/(2*np.log(1.001))
    assert abs(fd/amp-1) < 1e-4
    print(f"C6 {k}: Re {Re:.3f} bohr ({Re*ANG:.2f} A), De {1e3*De:.4f} mEh ({De*KJ:.2f} kJ/mol)")
    print(f"  Edisp(Re) {-1e3*disp(Re, au[k]):.4f} mEh, amplification {amp:.3f}, finite difference {fd:.3f}")
ratio = well(au['MP2'])[1]/well(C6)[1]; assert ratio > au['MP2']/C6
print(f"De ratio MP2/CCSD(T) {ratio:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
Au+: active occ 5, virt 27, HOMO -0.7654 Eh, lambda 0.00542 au
Au+ uncoupled kernel: alpha(0) 12.02 au, C6 128 au
Au+ Coulomb kernel: alpha(0) 7.668 au, C6 61.27 au
Au+ exchange kernel: alpha(0) 22.64 au, C6 257.1 au
Au+ TDHF kernel: alpha(0) 11.07 au, C6 82.26 au
Au+ finite-field alpha 11.07 au; HF interaction 0.0e+00 Eh
Au+ C6 (au): MP2 128, CCSD 82.31, CCSD(T) 90.81
Au+ C6 ratio MP2/CCSD(T) 1.410
Li+: active occ 1, virt 17, HOMO -2.7877 Eh, lambda 0.31601 au
Li+ uncoupled kernel: alpha(0) 0.1584 au, C6 0.06751 au
Li+ Coulomb kernel: alpha(0) 0.1409 au, C6 0.05591 au
Li+ exchange kernel: alpha(0) 0.2248 au, C6 0.101 au
Li+ TDHF kernel: alpha(0) 0.1899 au, C6 0.07717 au
Li+ finite-field alpha 0.1899 au; HF interaction -5.3e-15 Eh
Li+ C6 (au): MP2 0.06751, CCSD 0.07625, CCSD(T) 0.07799
Li+ C6 ratio MP2/CCSD(T) 0.866
Li+ C6 from FCI sum over states 0.07812 au
spin-orbit rel. change of C6: zeta 0.02 Eh 2.00e-04, zeta 0.01 Eh 5.02e-05
R 5.5 bohr (2.91 A): -C6/R^6 [CCSD(T)] -3.2805 mEh
  penetration -4.621, Pauli 11.944, HF total 7.324 mEh
  dEx HF -16.368 mEh; dEx-dEx(HF): LDA -5.062, PBE 1.102, revPBE 3.971, BLYP 4.161
  total (mEh): LDA 0.356, PBE 4.868, revPBE 7.736, BLYP 6.345
  midpoint rho0 1.09e-02 au, s0 1.88, F PBE 1.396 revPBE 1.479 B88 1.433
R 6.25 bohr (3.31 A): -C6/R^6 [CCSD(T)] -1.5235 mEh
  penetration -1.039, Pauli 2.379, HF total 1.339 mEh
  dEx HF -5.155 mEh; dEx-dEx(HF): LDA -2.233, PBE 0.026, revPBE 1.437, BLYP 2.149
  total (mEh): LDA -1.678, PBE 0.155, revPBE 1.566, BLYP 1.181
  midpoint rho0 4.18e-03 au, s0 2.50, F PBE 1.506 revPBE 1.652 B88 1.611
  dEx (mEh) for kappa 0.5, 0.804, 1.0, 1.245: -6.240, -5.129, -4.470, -3.719
  (dEx B88 - dEx PBE)/(C6/R^6) 1.39
R 7.0 bohr (3.70 A): -C6/R^6 [CCSD(T)] -0.7718 mEh
  penetration -0.194, Pauli 0.444, HF total 0.250 mEh
  dEx HF -1.470 mEh; dEx-dEx(HF): LDA -0.939, PBE -0.174, revPBE 0.450, BLYP 1.147
  total (mEh): LDA -1.002, PBE -0.318, revPBE 0.306, BLYP 0.438
  midpoint rho0 1.71e-03 au, s0 3.09, F PBE 1.581 revPBE 1.780 B88 1.780
R 14.0 bohr (7.41 A): -C6/R^6 [CCSD(T)] -0.0121 mEh
  dExc (mEh): LDA -2.2e-06, PBE -2.3e-06, revPBE -2.9e-06, BLYP 6.1e-05
midpoint threshold F = 2^(1/3) = 1.260
fit A 1757 Eh, b 2.2523 1/bohr; fit/computed at 6.25 bohr 1.010
C6 MP2: Re 6.604 bohr (3.49 A), De 0.9212 mEh (2.42 kJ/mol)
  Edisp(Re) -1.5306 mEh, amplification 1.661, finite difference 1.661
C6 CCSD(T): Re 6.881 bohr (3.64 A), De 0.5242 mEh (1.38 kJ/mol)
  Edisp(Re) -0.8504 mEh, amplification 1.622, finite difference 1.622
De ratio MP2/CCSD(T) 1.757
ALL CHECKS PASSED
```
